# Impedance of a Capacitor Strip with an Edge-Fed Resistive Electrode: verification in Python

```python
"""
Edge-fed capacitor strip with one resistive electrode.
Result under test: Z = R*coth(q)/q, q = sqrt(i*omega*R*C), time factor exp(+i*omega*t).
R: end-to-end electrode resistance; C: total capacitance; omega: angular frequency.
Low frequency: Z = 1/(i*omega*C) + R/3 + ...; high frequency: phase -> -45 degrees.
Checks use an RC ladder and a two-dimensional field network, neither using coth.
Example: TaN-electrode capacitor with rough typical parameters, in SI units internally.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve


def coth_impedance(resistance, capacitance, omega):
    q = np.sqrt(1j * omega * resistance * capacitance)
    return resistance / (q * np.tanh(q))


def ladder(resistance, capacitance, omega, sections=2000):
    """Input impedance and normalized series currents, built from the open end."""
    r = resistance / sections
    y = 1j * omega * capacitance / sections
    admittance = y / 2
    fractions = []
    for k in range(sections):
        branch = 1 / (r + 1 / admittance)
        shunt = y / 2 if k == sections - 1 else y
        admittance = branch + shunt
        fractions.append(branch / admittance)
    currents = np.cumprod(np.array(fractions[::-1]))
    return 1 / admittance, currents


def phase_deg(z):
    return np.degrees(np.angle(z))


def path_laplacian(nodes):
    diagonal = np.full(nodes, 2.0)
    diagonal[[0, -1]] = 1.0
    off = -np.ones(nodes - 1)
    return sparse.diags([off, diagonal, off], [-1, 0, 1], format="csr")


def field_impedance(thickness, omega, layers=8):
    """2D dielectric under a resistive sheet, with L = W = R = C = 1."""
    columns = int(round(layers / thickness))
    lap_x = path_laplacian(columns + 1)
    lap_y = path_laplacian(layers + 1)[1:, 1:]
    weight_x = np.ones(columns + 1)
    weight_x[[0, -1]] = 0.5
    weight_y = np.ones(layers)
    weight_y[-1] = 0.5
    top = np.zeros(layers)
    top[-1] = 1.0
    cap = thickness * (sparse.kron(sparse.diags(weight_x), lap_y)
                       + sparse.kron(lap_x, sparse.diags(weight_y)))
    sheet = columns * sparse.kron(lap_x, sparse.diags(top))
    source = np.zeros((columns + 1) * layers, dtype=complex)
    source[layers - 1] = 1.0
    voltage = spsolve((sheet + 1j * omega * cap).tocsc(), source)
    return voltage[layers - 1]


# Impedance over the whole range, in units R = C = 1
ladder_error = 0.0
for w in (0.01, 0.1, 1.0, 5.0, 20.0, 140.0):
    z_ladder = ladder(1.0, 1.0, w)[0]
    ladder_error = max(ladder_error, abs(z_ladder / coth_impedance(1, 1, w) - 1))
    s = np.sqrt(2 * w)
    exact_phase = -45 - np.degrees(np.arctan(np.sin(s) / np.sinh(s)))
    assert abs(phase_deg(z_ladder) - exact_phase) < 1e-3
assert ladder_error < 2e-5

# Low-frequency coefficients and the current profile that gives one third
z_low, current_low = ladder(1.0, 1.0, 0.01)
position = (np.arange(2000) + 0.5) / 2000
power_factor = np.mean(abs(current_low) ** 2)
assert abs(z_low.real - 1 / 3) < 1e-5
assert np.max(abs(current_low - (1 - position))) < 2e-3
assert abs(power_factor - 1 / 3) < 1e-4
z_half = ladder(1.0, 1.0, 0.5)[0]
assert abs((z_half.real - 1 / 3) / (-2 * 0.5**2 / 945) - 1) < 0.01
z_tenth = ladder(1.0, 1.0, 0.1)[0]
assert abs((z_tenth.imag + 10) / (-0.1 / 45) - 1) < 0.01
parallel_c = (1 / z_tenth).imag / 0.1
assert abs((1 - parallel_c) / (2 * 0.1**2 / 15) - 1) < 0.01
assert abs((-z_tenth.real / z_tenth.imag) / (0.1 / 3) - 1) < 0.01

# First crossing of -45 degrees and the largest overshoot
crossing = brentq(lambda w: phase_deg(ladder(1, 1, w)[0]) + 45, 3, 7)
assert abs(crossing - np.pi**2 / 2) < 1e-3
peak = minimize_scalar(lambda w: -phase_deg(ladder(1, 1, w)[0]),
                       bounds=(5, 12), method="bounded", options={"xatol": 1e-4})
s_peak = brentq(lambda s: np.sin(s) - np.tanh(s) * np.cos(s), 3.2, 4.6)
peak_phase = -45 - np.degrees(np.arctan(np.sin(s_peak) / np.sinh(s_peak)))
assert abs(peak.x - s_peak**2 / 2) < 0.02
assert abs(-peak.fun - peak_phase) < 1e-3

# Thin-layer reduction against the two-dimensional field
w_field = 10.0
z_line = coth_impedance(1, 1, w_field)
field_errors = [abs(field_impedance(d, w_field) / z_line - 1) for d in (0.05, 0.025)]
assert field_errors[0] < 0.01
assert 3 < field_errors[0] / field_errors[1] < 5
assert abs(field_errors[1] / (w_field * 0.025**2 / 6) - 1) < 0.25

# Example inputs (rough typical values where a material is described)
length, width = 100e-6, 200e-6
oxide, permittivity = 10e-9, 20.0
tan_thickness, tan_resistivity = 20e-9, 2.5e-6
loss = 0.005
sheet_r = tan_resistivity / tan_thickness
R = sheet_r * length / width
C = const.epsilon_0 * permittivity * length * width / oxide
tau = R * C
to_mhz = 1 / (2 * np.pi * tau * 1e6)
low_limit = brentq(lambda w: coth_impedance(1, 1, w).real - 0.99 / 3, 0.5, 3)
s_limit = brentq(lambda s: np.sin(s) / np.sinh(s) - np.tan(np.radians(2)), 2, 3.1)
high_limit = s_limit**2 / 2

# Lossy dielectric: low-frequency separation and high-frequency phase
C_lossy = C * (1 - 1j * loss)
f_pair = np.array([1e5, 1e6])
series_r = np.array([ladder(R, C_lossy, 2 * np.pi * f)[0].real for f in f_pair])
predicted_r = R / 3 + loss / (2 * np.pi * f_pair * C * (1 + loss**2))
assert np.max(abs(series_r / predicted_r - 1)) < 1e-3
extracted = (f_pair[1] * series_r[1] - f_pair[0] * series_r[0]) / (f_pair[1] - f_pair[0])
assert abs(extracted / (R / 3) - 1) < 0.01
omega_high = 2 * np.pi * 1e9
z_high = ladder(R, C, omega_high)[0]
z_longer = ladder(2 * R, 2 * C, omega_high)[0]
assert abs(z_longer / z_high - 1) < 1e-4
z_high_lossy = ladder(R, C_lossy, omega_high)[0]
assert abs(phase_deg(z_high_lossy) - (-45 + np.degrees(np.arctan(loss)) / 2)) < 1e-3

# Sizes of neglected effects
contact_resistivity = 1e-11
contact_r = np.sqrt(contact_resistivity * sheet_r) / width
metal_resistivity, metal_thickness, bar_width = 3e-8, 500e-9, 20e-6
metal_sheet = metal_resistivity / metal_thickness
feed_r = metal_sheet * width / bar_width / 3
lead_inductance = 20e-12
z_full = z_high_lossy + contact_r + feed_r + 1j * omega_high * lead_inductance
decay = length / np.sqrt(omega_high * tau / 2)
layer_error = omega_high * tau * (oxide / length) ** 2 / 6
inductive_ratio = (omega_high * const.mu_0
                   * (oxide + tan_thickness + metal_thickness) / sheet_r)
skin = np.sqrt(2 * tan_resistivity / (omega_high * const.mu_0))
fringe = sum(oxide / (np.pi * a) * (1 + np.log(2 * np.pi * a / oxide))
             for a in (length, width))
temp_coefficient, temp_rise = -3e-4, 100.0
signal, breakdown = 0.03, 4.0
field = signal / oxide / 1e8
barrier, mass_ratio = 2.0, 0.2
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar
tunnel_g = (const.e**2 / const.h * kappa / (2 * np.pi * oxide)
            * np.exp(-2 * kappa * oxide) * length * width)
tunnel_ratio = tunnel_g / (2 * np.pi * 1e5 * C)
dispersion = 2 / np.pi * np.arctan(loss) * np.log(10)

print(f"Largest relative difference, ladder and coth law: {ladder_error:.1e}")
print(f"Ladder Re Z/R at omega*R*C=0.01: {z_low.real:.6f}")
print(f"Ladder mean squared current ratio there: {power_factor:.6f}")
print(f"First -45 degree crossing, ladder: omega*R*C = {crossing:.4f}")
print(f"Phase maximum: {peak_phase:.3f} degree at omega*R*C = {s_peak**2/2:.3f}")
print(f"2D field, omega*R*C = {w_field:.0f}: relative differences from line")
print(f"  d/L=0.050: {field_errors[0]:.3e}; d/L=0.025: {field_errors[1]:.3e}")
print(f"Strip length, width: {length*1e6:.0f}, {width*1e6:.0f} um")
print(f"Oxide: {oxide*1e9:.0f} nm, relative permittivity {permittivity:.0f}")
print(f"TaN: {tan_thickness*1e9:.0f} nm, {tan_resistivity*1e8:.0f} uohm cm (rough)")
print(f"TaN sheet resistance: {sheet_r:.1f} ohm per square")
print(f"R = {R:.2f} ohm; R/3 = {R/3:.2f} ohm")
print(f"C = {C*1e12:.1f} pF; C/area = {C/(length*width)*100:.3f} uF/cm2")
print(f"RC = {tau*1e9:.2f} ns; 1/(2 pi RC) = {to_mhz:.3f} MHz")
print(f"Lossless strip: Re Z is 1% below R/3 at omega*R*C={low_limit:.3f}, {low_limit*to_mhz:.2f} MHz")
print(f"Lossless strip: phase within 2 degree of -45 above omega*R*C={high_limit:.3f}")
print(f"  which is {high_limit*to_mhz:.2f} MHz")
print("Lossless strip: f/MHz, omega*R*C, Re Z/ohm, Im Z/ohm, phase/degree,")
print("  parallel capacitance/C, apparent loss tangent")
for f in (1e5, 1e6, 1e7, 1e8, 1e9):
    w = 2 * np.pi * f
    z = coth_impedance(R, C, w)
    print(f"  {f/1e6:6.1f} {w*tau:9.4f} {z.real:8.3f} {z.imag:10.3f} {phase_deg(z):8.3f}"
          f" {(1/z).imag/(w*C):8.5f} {-z.real/z.imag:8.5f}")
print(f"Dielectric loss tangent (rough): {loss:.3f}")
print(f"Series resistance with loss, 0.1 MHz: {series_r[0]:.2f} ohm")
print(f"Series resistance with loss, 1 MHz: {series_r[1]:.2f} ohm")
print(f"R/3 extracted from these two: {extracted:.2f} ohm")
print(f"Capacitance dispersion tied to this loss: {dispersion*100:.2f} % per decade")
print(f"Decay length at 1 GHz: {decay*1e6:.2f} um")
print(f"Contact resistivity (rough): {contact_resistivity*1e4:.1e} ohm cm2")
print(f"Contact resistance: {contact_r:.3f} ohm")
print(f"Feed metal (rough): {metal_resistivity*1e8:.1f} uohm cm, "
      f"{metal_thickness*1e9:.0f} nm thick, {bar_width*1e6:.0f} um wide")
print(f"Feed-bar series resistance, bar fed at one end: {feed_r:.3f} ohm")
print(f"Lead inductance (rough): {lead_inductance*1e12:.0f} pH, "
      f"{omega_high*lead_inductance:.3f} ohm at 1 GHz")
print(f"1 GHz phase with loss, contact, feed and lead: {phase_deg(z_full):.2f} degree")
print(f"Bottom/top sheet resistance: {metal_sheet/sheet_r:.1e}")
print(f"Thin-layer relative error at 1 GHz: {layer_error:.1e}")
print(f"Internal inductive/resistive sheet impedance, 1 GHz: {inductive_ratio:.1e}")
print(f"TaN skin depth at 1 GHz: {skin*1e6:.1f} um")
print(f"Fringing capacitance, two equal plates in a uniform medium: {fringe*100:.3f} %")
print(f"TaN temperature coefficient (rough): {temp_coefficient*1e6:.0f} ppm/K")
print(f"R/3 change from 300 to {300+temp_rise:.0f} K: {temp_coefficient*temp_rise*100:.1f} %")
print(f"Signal: {signal*1e3:.0f} mV; field {field:.3f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.0f} MV/cm; ratio {field/breakdown:.4f}")
print(f"Tunnel barrier, mass (rough): {barrier:.1f} eV, {mass_ratio:.1f} electron masses")
print(f"Tunnel/capacitive admittance at 0.1 MHz: {tunnel_ratio:.1e}")
print("PASS")
```

Printed output:

```
Largest relative difference, ladder and coth law: 4.4e-06
Ladder Re Z/R at omega*R*C=0.01: 0.333333
Ladder mean squared current ratio there: 0.333333
First -45 degree crossing, ladder: omega*R*C = 4.9348
Phase maximum: -43.403 degree at omega*R*C = 7.709
2D field, omega*R*C = 10: relative differences from line
  d/L=0.050: 4.586e-03; d/L=0.025: 1.171e-03
Strip length, width: 100, 200 um
Oxide: 10 nm, relative permittivity 20
TaN: 20 nm, 250 uohm cm (rough)
TaN sheet resistance: 125.0 ohm per square
R = 62.50 ohm; R/3 = 20.83 ohm
C = 354.2 pF; C/area = 1.771 uF/cm2
RC = 22.14 ns; 1/(2 pi RC) = 7.190 MHz
Lossless strip: Re Z is 1% below R/3 at omega*R*C=1.265, 9.10 MHz
Lossless strip: phase within 2 degree of -45 above omega*R*C=4.031
  which is 28.98 MHz
Lossless strip: f/MHz, omega*R*C, Re Z/ohm, Im Z/ohm, phase/degree,
  parallel capacitance/C, apparent loss tangent
     0.1    0.0139   20.833  -4493.795  -89.734  0.99997  0.00464
     1.0    0.1391   20.831   -449.571  -87.347  0.99743  0.04633
    10.0    1.3908   20.582    -46.835  -66.276  0.80419  0.43947
   100.0   13.9081   12.018    -11.811  -44.503  0.18693  1.01749
  1000.0  139.0813    3.747     -3.747  -45.000  0.05996  1.00000
Dielectric loss tangent (rough): 0.005
Series resistance with loss, 0.1 MHz: 43.30 ohm
Series resistance with loss, 1 MHz: 23.08 ohm
R/3 extracted from these two: 20.83 ohm
Capacitance dispersion tied to this loss: 0.73 % per decade
Decay length at 1 GHz: 11.99 um
Contact resistivity (rough): 1.0e-07 ohm cm2
Contact resistance: 0.177 ohm
Feed metal (rough): 3.0 uohm cm, 500 nm thick, 20 um wide
Feed-bar series resistance, bar fed at one end: 0.200 ohm
Lead inductance (rough): 20 pH, 0.126 ohm at 1 GHz
1 GHz phase with loss, contact, feed and lead: -41.15 degree
Bottom/top sheet resistance: 4.8e-04
Thin-layer relative error at 1 GHz: 2.3e-07
Internal inductive/resistive sheet impedance, 1 GHz: 3.3e-05
TaN skin depth at 1 GHz: 25.2 um
Fringing capacitance, two equal plates in a uniform medium: 0.059 %
TaN temperature coefficient (rough): -300 ppm/K
R/3 change from 300 to 400 K: -3.0 %
Signal: 30 mV; field 0.030 MV/cm
Breakdown field (rough): 4 MV/cm; ratio 0.0075
Tunnel barrier, mass (rough): 2.0 eV, 0.2 electron masses
Tunnel/capacitive admittance at 0.1 MHz: 1.3e-20
PASS
```
